# Density scaling of low-field magnetoresistance from Ornstein-Zernike spin fluctuations

## 1. What dimensions and symmetry already fix

Carriers of density $n$ move in a metal with local magnetic moments, above its Curie temperature $T_c$. A field gives the moments a reduced magnetization $m=M/M_{\rm sat}$, which quiets their fluctuations and lowers the resistivity $\rho$. Reversing all moments leaves $\rho$ unchanged, so an analytic expansion at fixed temperature starts with

$$\frac{\rho(m)}{\rho(0)}=1-C\,m^2+\dots$$

The sign is chosen so that $C>0$ means negative magnetoresistance.

Suppose that the carriers couple locally to the moments, that scattering is treated in the Born approximation, and that the splitting of the carrier bands by the average magnetization is neglected. The coupling then enters $\rho$ as an overall square and cancels from $C$. Suppose also that the fluctuations have the Ornstein-Zernike form, proportional to $1/(\kappa^2+q^2)$ at wavevector $q$, and that magnetization raises the mean $\kappa^2$ by $(1+t)m^2/R^2$. Here $t=T/T_c-1$ and $R$ is a length set by the range of the exchange; section 3 derives this shift. Then

$$C=-\frac{1+t}{R^2}\,\frac{\partial\ln\rho}{\partial\kappa^2}.$$

The derivative has the dimension of length squared. It can depend on two quantities, the Fermi wavevector $k_F$ and the zero-field correlation length $\xi=1/\kappa_0$. Therefore

$$C=\frac{1+t}{(2k_FR)^2}\,\Phi(y),\qquad y=(2k_F\xi)^2,\qquad k_F=(3\pi^2n)^{1/3}.$$

This is the Majumdar-Littlewood scaling with its conditions visible. The prefactor gives $n^{-2/3}$, but $\Phi$ also depends on $n$ unless $k_F\xi$ is held fixed. What remains is to justify the assumptions and find $\Phi$.

## 2. Simplest case: independent moments

Represent each moment by a classical unit vector $\mathbf e$. In a field along $z$ its orientation has weight $e^{xc}$, where $c=e_z$ and $x$ is the field energy divided by $kT$. With $Z=\int_{-1}^{1}e^{xc}dc=2\sinh x/x$,

$$m=\langle c\rangle=\frac{d\ln Z}{dx}=\coth x-\frac1x .$$

A second derivative gives the longitudinal variance, $s_\parallel=\langle c^2\rangle-m^2=dm/dx$. Each transverse component has variance $s_\perp=\langle1-c^2\rangle/2$. Integrating by parts, with a boundary term that vanishes at $c=\pm1$,

$$\int_{-1}^{1}(1-c^2)e^{xc}dc=\frac2x\int_{-1}^{1}c\,e^{xc}dc
\quad\Rightarrow\quad s_\perp=\frac mx .$$

For weak magnetization, $m=x/3-x^3/45+\dots$. Put $x=3m+\delta$. The cubic terms require $\delta/3=27m^3/45$, so $x=3m+\tfrac95m^3+\dots$, and

$$\frac1{s_\perp}=\frac xm=3+\frac95m^2,\qquad
\frac1{s_\parallel}=\frac{dx}{dm}=3+\frac{27}5m^2,$$

up to terms of order $m^4$.

If the moments are uncorrelated, the scattering strength is proportional to the total variance at every $q$. Inverting the two expressions gives $s_\perp=\frac13-\frac15m^2$ and $s_\parallel=\frac13-\frac35m^2$, hence

$$s_\parallel+2s_\perp=1-m^2 .$$

This agrees with $\langle\mathbf e^2\rangle-\langle\mathbf e\rangle^2$ for a unit vector. Thus $C=1$ for independent moments, whatever the carrier density. Under the assumptions of section 1, any density dependence has to come from correlations between moments.

## 3. Adding exchange between the moments

Take the energy $-\frac12\sum_{ij}J_{ij}\mathbf e_i\cdot\mathbf e_j-\sum_i\mathbf h_i\cdot\mathbf e_i$. In mean field, moment $i$ feels $\mathbf b_i=\mathbf h_i+\sum_jJ_{ij}\langle\mathbf e_j\rangle$, with $x=b/kT$.

Now add a small probing field. A longitudinal change of $\mathbf b$ alters the length of the mean moment by $(dm/dx)\,\delta b/kT$. A transverse change turns it by the angle $\delta b/b$, which gives the transverse moment $m\,\delta b/b=(m/x)\,\delta b/kT$. In both cases the factor is the variance found above:

$$\delta m_\alpha(q)=\frac{s_\alpha}{kT}\left[\delta h_\alpha(q)+J(q)\,\delta m_\alpha(q)\right]
\;\Rightarrow\;
\chi_\alpha(q)=\frac{1}{kT/s_\alpha-J(q)} .$$

For classical moments, differentiating the Boltzmann average gives $\partial\langle e_i\rangle/\partial h_j=\langle\delta e_i\delta e_j\rangle/kT$. The correlation function, the Fourier transform of $\langle\delta e_i\delta e_j\rangle$, is therefore $S_\alpha(q)=kT\chi_\alpha(q)$.

At $m=0$, where $s_\alpha=1/3$, the uniform response diverges when $3kT=J(0)$. Hence $J(0)=3kT_c$. For one shell of neighbours at distance $d$ with cubic symmetry, the second-order expansion of $\cos(\mathbf q\cdot\mathbf d)$, averaged over the shell, gives

$$J(q)\simeq3kT_c(1-q^2R^2),\qquad R^2=\frac{d^2}{6}.$$

Divide the numerator and denominator of $S_\alpha$ by $3kT_c$:

$$S_\alpha(q)=\frac{(1+t)/3}{g_\alpha+q^2R^2},\qquad
g_\alpha=\frac{1+t}{3s_\alpha}-1 .$$

This is the Ornstein-Zernike form with $\kappa_\alpha^2=g_\alpha/R^2$. Inserting the weak-magnetization variances,

$$g_\perp=t+\frac35(1+t)m^2,\qquad g_\parallel=t+\frac95(1+t)m^2 .$$

At $m=0$ both equal $t$, so $\xi=R/\sqrt t$. There are two transverse components, so the mean shift is $\frac13(\frac35+\frac35+\frac95)(1+t)m^2=(1+t)m^2$, as used in section 1.

## 4. Carriers scattering from these fluctuations

Let carriers with free-electron mass $m_e$ couple to the moments through

$$V=A\,v_c\sum_i\boldsymbol\sigma\cdot\mathbf e_i\,\delta(\mathbf r-\mathbf R_i),$$

where $v_c$ is the volume per moment. The average of $V$ shifts the two spin bands by $\pm Am$; this splitting is dropped here and restored in section 8. The fluctuating part scatters. For $N$ moments, $v_c$ divided by the total volume is $1/N$, so the matrix element for momentum transfer $\mathbf q$ is $(A/N)\sum_i\boldsymbol\sigma\cdot\delta\mathbf e_i\,e^{-i\mathbf q\cdot\mathbf R_i}$.

Summing the squared element over final spin uses

$$(\boldsymbol\sigma\cdot\mathbf a^*)(\boldsymbol\sigma\cdot\mathbf a)=\mathbf a^*\cdot\mathbf a+i\boldsymbol\sigma\cdot(\mathbf a^*\times\mathbf a),$$

with $\mathbf a$ the Fourier sum of $\delta\mathbf e_i$. The exchange energy is unchanged if one transverse component of every moment is reversed, so correlations between different components vanish and the cross product averages to zero. The result is $(A^2/N)(S_\parallel+2S_\perp)$: one channel keeps the carrier spin and two transverse components flip it.

The moments are taken as slow, so that scattering is elastic. An electric field distorts the distribution in proportion to the cosine of the angle between $\mathbf k$ and the field. After scattering through an angle $\theta$, averaging over azimuth leaves the fraction $\cos\theta$ of that distortion. Without band splitting both spins carry the same distortion, so flips relax current just as non-flips do, with weight $1-\cos\theta$. The golden rule gives

$$\frac{\hbar}{\tau}=2\pi A^2v_cN_F\,F,\qquad
F=\frac12\int_{-1}^{1}d(\cos\theta)\,(1-\cos\theta)\,(S_\parallel+2S_\perp),$$

where $N_F=m_ek_F/(2\pi^2\hbar^2)$ is the density of states per spin, and $\rho=m_e/(ne^2\tau)$.

On the Fermi sphere $q^2=2k_F^2(1-\cos\theta)$. Thus $1-\cos\theta=q^2/2k_F^2$ and $|d(\cos\theta)|=q\,dq/k_F^2$, which turns the average into

$$F=\int_0^{2k_F}\frac{q^3dq}{4k_F^4}\,(S_\parallel+2S_\perp).$$

For uncorrelated moments at $m=0$ the spin sum is 1, and $F=(2k_F)^4/16k_F^4=1$, as it should be. The factor $q^3$ favours large momentum transfers. Correlations enhance small $q$ most strongly, where a collision does little to the current.

## 5. The integral and its derivative

Set $u=q^2R^2$ and $Y=(2k_FR)^2$. Then $q^3dq=u\,du/(2R^4)$ and $8k_F^4R^4=Y^2/2$, so

$$F=\frac{2(1+t)}{3Y^2}\sum_\alpha I(g_\alpha),$$

$$I(g)=\int_0^Y\frac{u\,du}{g+u}=\int_0^Y\left(1-\frac g{g+u}\right)du=Y-g\ln\left(1+\frac Yg\right).$$

At zero magnetization $g_\alpha=t$ and $Y/t=(2k_F\xi)^2=y$, so $I(t)=t[y-\ln(1+y)]$ and

$$F_0=\frac{1+t}{t}\,\frac{2}{y^2}\,[y-\ln(1+y)].$$

Differentiating $I$,

$$I'(g)=-\ln\left(1+\frac Yg\right)+\frac{Y}{g+Y},\qquad
I'(t)=-\left[\ln(1+y)-\frac y{1+y}\right].$$

To order $m^2$ the sum changes by $I'(t)\sum_\alpha\delta g_\alpha=3(1+t)m^2I'(t)$. Dividing by the unperturbed sum $3I(t)$ gives $\delta\rho/\rho=(1+t)m^2I'(t)/I(t)$. Since $t=Y/y$,

$$\boxed{C=\frac{1+t}{(2k_FR)^2}\,\Phi(y),\qquad
\Phi(y)=y\,\frac{\ln(1+y)-y/(1+y)}{y-\ln(1+y)}}$$

The longitudinal component supplies three fifths of the total shift, the two transverse components together two fifths.

## 6. Limits, and what the power law means

**Small Fermi sphere, $y\ll1$.** Expanding the logarithm, both $\ln(1+y)-y/(1+y)$ and $y-\ln(1+y)$ start as $y^2/2$. Hence $\Phi\to y$ and

$$C\to\frac{1+t}{t}=\frac{T}{T-T_c}.$$

All accessible $q$ are below $1/\xi$, so carriers sample the uniform fluctuations and $C$ no longer depends on $n$. For $T\gg T_c$ this tends to 1, the result for independent moments.

**Large Fermi sphere, $y\gg1$.** Now $\Phi\to\ln y-1$, and

$$C\to\frac{1+t}{4R^2(3\pi^2n)^{2/3}}\left[\ln(4k_F^2\xi^2)-1\right].$$

Most of the momentum relaxation comes from $q\gg1/\xi$, where the shift of $\kappa^2$ is a small correction to $q^2$. Its relative size falls as $1/k_F^2$, which is the origin of $n^{-2/3}$. The logarithm collects contributions from all scales between $1/\xi$ and $2k_F$.

With $T/T_c$ and $R$ fixed, both $Y$ and $y$ grow as $n^{2/3}$, so the local exponent is

$$\frac{d\ln C}{d\ln n}=-\frac23+\frac23\frac{d\ln\Phi}{d\ln y}
\simeq-\frac23\left[1-\frac1{\ln y-1}\right]\quad(y\gg1).$$

The approach to $-2/3$ is slow. At $y=10^4$, with $2k_FR=0.5$, this formula gives $-0.5855$; a numerical solution of the Boltzmann equation gives $-0.5860$.

If instead $k_F\xi$ is held fixed, $\Phi$ is constant and $C/(1+t)\propto n^{-2/3}$ without a logarithm. This requires adjusting the temperature as $n$ changes. For $y=20$ and densities from $10^{19}$ to $10^{21}$ cm$^{-3}$, a fit to Boltzmann solutions gives the exponent $-0.6667$. This confirms the mean-field formula only: with the $R$ of section 7 the fit runs at $t$ from 0.002 to 0.04, close enough to $T_c$ that mean field no longer describes the moments (section 8).

**At the Curie point.** The expansion in $m^2$ needs $m^2\ll t$ and fails at $t=0$. There $g_\perp=\frac35m^2$ and $g_\parallel=\frac95m^2$, while $I(0)=Y$, so

$$\frac{\rho(m)}{\rho(0)}=1-\frac13\sum_\alpha\frac{g_\alpha}{Y}\ln\left(1+\frac Y{g_\alpha}\right)
\simeq1-\frac{m^2}{Y}\ln\frac Y{m^2}.$$

The last form keeps the leading logarithm for $m^2\ll Y$. In mean field, magnetization itself cuts off the logarithm that $\xi$ cut off before. The factor $1/k_F^2$ survives.

## 7. A worked case

The inputs are rough values in the regime of electron-doped EuO: $n=10^{21}$ cm$^{-3}=1$ nm$^{-3}$, $d=0.36$ nm on an fcc lattice, $T_c=100$ K, $T=110$ K, $A=0.3$ eV. Then $t=0.1$, and

$$k_F=(3\pi^2)^{1/3}\,\text{nm}^{-1}=3.09\ \text{nm}^{-1},\qquad R=\frac{0.36}{\sqrt6}\,\text{nm}=0.147\ \text{nm}.$$

These give $2k_FR=0.909$, $Y=0.827$, $\xi=0.465$ nm and $y=8.27$. With $\ln(1+y)=2.227$ and $y/(1+y)=0.892$,

$$\Phi=8.27\times\frac{2.227-0.892}{8.27-2.227}=1.83,\qquad
C=\frac{1.1\times1.83}{0.827}=2.43 .$$

The Boltzmann solution at small $m$ also gives 2.43.

For the resistivity, $v_c=d^3/\sqrt2=0.0330$ nm$^3$, $N_F=2.06$ eV$^{-1}$nm$^{-3}$ and $F_0=1.94$. Thus

$$\frac\hbar\tau=2\pi(0.3)^2(0.0330)(2.06)(1.94)\ \text{eV}\simeq75\ \text{meV},$$

and $\rho(0)\simeq400$ µΩ cm. The transport mean free path is $\ell=3.2$ nm, with $k_F\ell\simeq9.8$. Counting every collision, without the weight $1-\cos\theta$, the path is about 2.1 nm, still several times $\xi$, and $k_F$ times it is 6.4. Carriers are therefore reasonably well-defined waves between collisions.

At $m=0.1$ the quadratic law gives $-2.43\%$ and the full mean-field $m$ dependence $-2.36\%$. At $m=0.2$ the values are $-9.7\%$ and $-8.8\%$: the quadratic law overstates the change by about 11% of the full value, since $(1+t)m^2=0.044$ is no longer small beside $t$. Reaching $m=0.1$ takes an internal field of about 0.7 T, estimated with classical moments of $7\mu_B$.

Changing $n$ at fixed $t$, $T_c$, $R$ and $A$ gives:

| $n$ (cm$^{-3}$) | $y$ | $C$ | exponent | $A/E_F$ |
|---|---|---|---|---|
| $3\times10^{19}$ | 0.80 | 7.4 | $-0.20$ | 8.5 |
| $10^{20}$ | 1.8 | 5.5 | $-0.29$ | 3.8 |
| $3\times10^{20}$ | 3.7 | 3.9 | $-0.36$ | 1.8 |
| $10^{21}$ | 8.3 | 2.4 | $-0.42$ | 0.82 |
| $3\times10^{21}$ | 17 | 1.5 | $-0.45$ | 0.40 |

$C$ falls with density throughout, but none of these exponents is close to $-2/3$. The low-density limit would be $C=11$. The low-density rows cannot be taken as predictions. With $E_F$ the Fermi energy, the Born rate gives $k_F\ell=2E_F\tau/\hbar$ of about 0.8, 1.7 and 3.7 in the first three rows (0.7, 1.4 and 2.8 if every collision is counted), so the picture of well-defined waves between weak collisions breaks down as the density falls. The last column adds a second warning: it compares the band splitting, dropped here, with the Fermi energy. At $10^{21}$ cm$^{-3}$ this splitting already changes $C$ by 14% (section 8). At the highest density $2k_FR=1.3$, so the quadratic form of $J(q)$ is strained instead. For this coupling, lowering the density makes the neglect of band splitting worse, while raising it makes the quadratic form of $J(q)$ worse.

## 8. Restoring what was left out

Each correction below is applied alone, at $n=10^{21}$ cm$^{-3}$ and $T/T_c=1.1$, and compared with $C=2.43$.

**Band splitting.** The two spin bands have different Fermi wavevectors when $m\neq0$, and flips couple them. Solving the two coupled Boltzmann equations at fixed total density gives $C=2.76$, an increase of 14%. Halving the splitting while keeping the scattering strength fixed reduces the change to a fraction of its full value that equals 0.25 to within 0.01. It is a separate contribution of second order in the splitting, and it does not share the scaling function $\Phi$.

**Lattice exchange and quantum moments.** The full fcc $J(q)$ gives 2.58, about 6% more. For spin $7/2$, the coefficient $3/5$ in $g_\perp$ is replaced by the one from the quantum magnetization curve. The longitudinal coefficient is still three times larger, because it comes from differentiating the same cubic term. This gives $C=1.95$, a reduction of 20%. The estimate keeps the classical relation $S_\alpha=kT\chi_\alpha$, so it is approximate: for independent moments it gives $C=0.80$, while the exact equal-time variance of a spin $7/2$ gives $7/9=0.78$. The field needed for $m=0.1$ drops to about 0.5 T.

**Fixed length of the moments.** Gaussian mean-field fluctuations do not obey $\langle\mathbf e_i^2\rangle=1$ near $T_c$. The spherical model imposes it on average, with one common gap $g$. Let $\gamma_q=J(q)/J(0)$ and let $W(g)$ be the Brillouin-zone average of $1/(g+1-\gamma_q)$. The total variance must equal $1-m^2$, so $3kT\,W(g)/J(0)=1-m^2$. At $T_c$, $g=m=0$; dividing by that condition gives

$$(1+t)W(g)=W(0)(1-m^2)
\quad\Rightarrow\quad
\left.\frac{dg}{dm^2}\right|_{m=0}=\frac{W(g)}{-W'(g)} .$$

Here $T_c$ is the transition temperature of the spherical model. At $t=0.1$ the gap is $0.0189$ instead of $0.1$, and its slope is $0.358$ instead of $1.1$. With the same integral $I$, and $y_s=Y/g=43.8$,

$$C_s=\frac{dg/dm^2}{Y}\,\Phi(y_s)=\frac{0.358}{0.827}\times3.09=1.34 .$$

This is 45% below the mean-field value, the largest of the single-valley corrections sized here. The factor $1/k_F^2$ remains, because the gap and its slope do not depend on $n$ at fixed $T/T_c$. The behaviour at $T_c$ does change: at small $g$, $-W'$ contains $\int q^2dq/(g+q^2R^2)^2\propto g^{-1/2}$, so the slope vanishes as $\sqrt g$. In this model $C$ then falls as $\sqrt g\ln(1/g)$, instead of growing logarithmically as in mean field. The comparison at fixed $k_F\xi$ changes as well. Fixed $y_s$ means $g\propto n^{2/3}$, so close to $T_c$ the slope grows as $n^{1/3}$ and $C_s$ falls only as $n^{-1/3}$, not as $n^{-2/3}$. This power is the limit $g\to0$; at $y_s=43.8$ the local exponent runs from $-0.36$ to $-0.39$ between $10^{19}$ and $10^{21}$ cm$^{-3}$.

**Other scattering.** One screened donor per carrier, with a rough dielectric constant of 24, adds $\hbar/\tau=17$ meV in the Born approximation. If this rate does not depend on $m$, it dilutes the effect:

$$C\to2.43\times\frac{74.6}{74.6+16.7}=1.99 .$$

Phonons would dilute it further and are not sized. Thermal smearing is measured by $kT/E_F=0.026$, and the orbital effect of the field by $(\omega_c\tau)^2\simeq10^{-6}$, with $\omega_c$ the cyclotron frequency. Both are small here.

**Beside the real material.** EuO has spin-$7/2$ moments on an fcc lattice, and its Curie temperature, roughly 70 K undoped, rises with electron doping; the chosen 100 K belongs to the doped regime. The density is high, about 3% of a carrier per Eu, and $A$ is a rough value. The single spherical valley is a simplification too: the conduction minima of EuO lie at the three X points. Sharing the carriers among three valleys of the same mass divides $E_F$ by $3^{2/3}$ and raises $A/E_F$ from 0.82 to about 1.7, where the band splitting can no longer be treated as a small correction. A rough estimate with three spherical valleys, and intervalley scattering taken at the X-point value of $S_\alpha$, gives $C\approx2.8$ without the splitting and $C\approx4.3$ with it. The worked numbers therefore illustrate the model and are not predictions for EuO. Within the single-valley model, the mean-field treatment of the moments is the assumption whose failure moves the number most among those sized, from 2.4 to about 1.3. Taken singly, the single-valley corrections leave $C$ between about 1.3 and 2.8; their combined effect was not computed. Since doping also changes the exchange, $T_c$ and possibly $R$ vary with $n$, so a series of samples need not follow the fixed-$R$ table. At low density a carrier may bind a cloud of aligned moments, a magnetic polaron, which lies outside Born scattering altogether. The scaling is best used as a weak-coupling, mean-field guide, for $k_F\ell\gg1$, $A\ll E_F$, $2k_FR\lesssim1$ and $m^2\ll t$. It also needs a temperature well above $T_c$: at the worked density the spherical model lowers $C$ by 45% at $t=0.1$, 15% at $t=0.3$ and 6% at $t=0.5$. These conditions compete. With $2k_FR\le1$ and $t\ge0.5$, $y$ is at most 2 and the mean-field exponent at fixed temperature is no steeper than $-0.30$, so the regime $y\gg1$ that yields $n^{-2/3}$ lies outside the window for this short-ranged exchange. Comparing samples at equal $k_F\xi$ removes the logarithm, but the power $n^{-2/3}$ then belongs to $C/(1+t)$, not to $C$ itself, and it holds only as far as mean field describes the moments. The remaining digits are in the numerical output.

## Numbers as computed

```
carrier density n                     1.00e+21 cm^-3
neighbour distance d                  0.360 nm
cell volume per moment                0.03299 nm^3
Tc, T                                 100 K, 110 K
reduced temperature t                 0.100
coupling A                            0.30 eV
exchange length R                     0.1470 nm
correlation length xi                 0.4648 nm
Fermi wavevector kF                   3.0937 nm^-1
Fermi energy EF                       0.3646 eV
density of states per spin            2.0568 eV^-1 nm^-3
2 kF R                                0.9093
y = (2 kF xi)^2                       8.2692
Phi(y)                                1.8264
C, closed form                        2.4295
C, Boltzmann solution                 2.4292
correlation factor F at m=0           1.9441
hbar/tau from spin fluctuations       74.60 meV
resistivity at m=0                    402.2 uOhm cm
mean free path                        3.160 nm
kF times mean free path               9.78
internal field for m=0.1              0.681 T
m=0.05: full change, -C m^2          -0.603 %, -0.607 %
m=0.10: full change, -C m^2          -2.361 %, -2.430 %
m=0.20: full change, -C m^2          -8.775 %, -9.718 %
Density dependence at fixed t: n, 2kF R, y, C, exponent, A/EF
  3.0e+19 cm^-3  0.283  0.798  7.435  -0.198  8.52
  1.0e+20 cm^-3  0.422  1.782  5.547  -0.288  3.82
  3.0e+20 cm^-3  0.609  3.706  3.882  -0.359  1.84
  1.0e+21 cm^-3  0.909  8.269  2.430  -0.416  0.82
  3.0e+21 cm^-3  1.312  17.201  1.505  -0.453  0.40
low-density limit of C, (T/Tc)/t      11.000
fitted exponent at fixed kF xi (y=20) -0.6667
exponent at y=1e4: numeric, law       -0.5860, -0.5855
Neglected effects, each taken alone:
C with uniform band splitting         2.7606
C with full fcc J(q)                  2.5767
C with quantum spin 7/2               1.9503
C with fixed-length constraint        1.3375
   its (kappa R)^2 and slope in m^2   0.0189, 0.3576
dielectric constant for donors        24
hbar/tau from screened donors         16.70 meV
C diluted by donor scattering         1.9851
(omega_c tau)^2 at that field         1.12e-06
kT/EF                                 0.0260
```
